# Debugging a numerical check: Absolute Thermopower from Thomson Data with a Superconducting Anchor

```python
"""Absolute thermopower scale from a superconducting anchor and Thomson data.

Result under test: S(T) = S(T0) + integral of mu/T dT, mu = T dS/dT,
with mu = -(V/dT)(odd/even) from midpoint temperatures of a current-carrying
wire, and the first-order propagation of noise and calibration errors.
S: Seebeck coefficient (V/K); mu: Thomson coefficient (V/K); V: current times
low-current resistance; dT: end temperature difference; odd, even: parts of
the midpoint temperature change under current reversal; L0: Lorenz number.
The simulated wire obeys energy conservation and is given S(T) only, never mu.
Scaled current j = J*length/kappa, so that V = L0*j*T.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad, cumulative_trapezoid

L0 = (np.pi**2 / 3) * (const.k / const.e)**2
MICRO = 1e-6

# Model wire: diffusion term plus phonon-drag hump
slope_diff, drag_amp, drag_temp = 0.025, 13.0, 55.0
t = sp.symbols("t", positive=True)
r = t / drag_temp
S_sym = MICRO * (-slope_diff * t + drag_amp * r**3 / (1 + r**4))
mu_sym = t * sp.diff(S_sym, t)
S = sp.lambdify(t, S_sym, "numpy")
S1 = sp.lambdify(t, sp.diff(S_sym, t), "numpy")
S2 = sp.lambdify(t, sp.diff(S_sym, t, 2), "numpy")
mu = sp.lambdify(t, mu_sym, "numpy")
mu1 = sp.lambdify(t, sp.diff(mu_sym, t), "numpy")
mu2 = sp.lambdify(t, sp.diff(mu_sym, t, 2), "numpy")

# Experiment
T0, T_end, step = 80.0, 300.0, 5.0
dT, rise, dT_anchor = 10.0, 1.0, 4.0
sigma_read, u_gain, scale_amp, u_emf = 1e-4, 0.005, 0.1, 0.04e-6
length, diameter, kappa, emissivity = 0.05, 0.5e-3, 72.0, 0.1
kappa_slope = -5e-4
nodes = np.arange(T0, T_end + step / 2, step)

# Chebyshev differentiation on the wire, coordinate from 0 to 1
order = 12
x = np.cos(np.pi * np.arange(order + 1) / order)
c = np.ones(order + 1)
c[0] = c[-1] = 2
c *= (-1.0)**np.arange(order + 1)
diff_x = x[:, None] - x[None, :]
D = np.outer(c, 1 / c) / (diff_x + np.eye(order + 1))
D -= np.diag(D.sum(axis=1))
D *= 2
inverse_D2 = np.linalg.inv((D @ D)[1:-1, 1:-1])


def midpoint(cold, hot, j, loss=0.0, beta=0.0):
    """Midpoint temperature from heat flux balance, by fixed-point iteration."""
    mean = (cold + hot) / 2
    base = mean + (hot - cold) / 2 * x
    change = np.zeros(order + 1)
    for _ in range(20):
        temp = base + change
        grad = D @ temp
        seebeck = S(temp)
        rhs = (j * (D @ (seebeck * temp)) - j * seebeck * grad
               - L0 * j**2 * temp + loss * (temp - mean) - beta * grad**2)
        rhs /= 1 + beta * (temp - mean)
        change[1:-1] = inverse_D2 @ rhs[1:-1]
    return base[order // 2] + change[order // 2]


def true_temp(reading, amp):
    return reading + amp * (reading / 300.0)**2


def read_temp(temp, amp):
    reading = temp
    for _ in range(10):
        reading = temp - amp * (reading / 300.0)**2
    return reading


def run_node(node, delta, heat, amp=0.0, loss=0.0, beta=0.0):
    """Readings at +I, -I, zero current, and the voltage V."""
    center = node - heat / 2
    cold = true_temp(center - delta / 2, amp)
    hot = true_temp(center + delta / 2, amp)
    j = np.sqrt(8 * heat / (L0 * center))
    temps = [midpoint(cold, hot, s * j, loss, beta) for s in (1, -1, 0)]
    return [read_temp(v, amp) for v in temps] + [L0 * j * (cold + hot) / 2]


def thomson(plus, minus, zero, volt, delta):
    return -(volt / delta) * ((plus - minus) / 2) / ((plus + minus) / 2 - zero)


def loss_number(temp):
    h_rad = 4 * emissivity * const.sigma * temp**3
    return 4 * h_rad * length**2 / (kappa * diameter)


def anchor(amp=0.0):
    lo = true_temp(T0 - dT_anchor / 2, amp)
    hi = true_temp(T0 + dT_anchor / 2, amp)
    return quad(S, lo, hi, epsabs=1e-16)[0] / dT_anchor


def integrate(start, mu_values):
    return start + cumulative_trapezoid(mu_values / nodes, nodes,
                                        initial=0, axis=-1)


def build_scale(amp=0.0, radiate=False, beta=0.0):
    data = np.array([run_node(n, dT, rise, amp,
                              loss_number(n) if radiate else 0.0, beta)
                     for n in nodes]).T
    values = thomson(*data, dT)
    return data, values, integrate(anchor(amp), values)


# Kelvin relation and the two finite-signal terms, at one temperature
Tt = 100.0
heat = 1e-3
m_small = thomson(*run_node(Tt + heat / 2, 1.0, heat), 1.0)
assert abs(m_small / mu(Tt) - 1) < 3e-4
heat = 0.2
m_heat = thomson(*run_node(Tt + heat / 2, 1.0, heat), 1.0)
shift_ratio = (m_heat - mu(Tt)) / mu1(Tt) / heat
assert abs(shift_ratio - 0.5) < 0.03
heat = 0.01
m_span = thomson(*run_node(Tt + heat / 2, dT, heat), dT)
span_bias = m_span - mu(Tt) - mu1(Tt) * heat / 2
span_formula = mu2(Tt) * dT**2 / 48
assert abs(span_bias / span_formula - 1) < 0.05

# Noise-free reconstruction and its predicted biases
data, mu_meas, S_meas = build_scale()
b_anchor = S2(T0) * dT_anchor**2 / 24
b_trap = step**2 / 12 * (S2(T_end) - S2(T0))
b_span = quad(lambda v: mu2(v) * dT**2 / 48 / v, T0, T_end, epsabs=1e-14)[0]
b_total = b_anchor + b_trap + b_span
b_actual = S_meas[-1] - S(T_end)
trap_actual = integrate(S(T0), mu(nodes))[-1] - S(T_end)
assert abs(trap_actual / b_trap - 1) < 0.05
# remainder: terms of second order in the Joule rise
assert abs(b_actual - b_total) < 1e-3 * MICRO

# Temperature-scale error: simulated chain against first-order formula
scale_shift = build_scale(amp=scale_amp)[2] - S_meas
delta = lambda v: scale_amp * (v / 300.0)**2
scale_formula = (S1(T_end) * delta(T_end)
                 + quad(lambda v: mu(v) * delta(v) / v**2, T0, T_end,
                        epsabs=1e-15)[0]
                 + S(T0) * 2 * scale_amp * T0 / 300.0**2)
assert abs(scale_shift[-1] / scale_formula - 1) < 0.05

# Neglected effects: radiation and slope of the thermal conductivity
rad_shift = build_scale(radiate=True)[2][-1] - S_meas[-1]
rad_formula = -quad(lambda v: S1(v) * loss_number(v) / 48, T0, T_end,
                    epsabs=1e-15)[0]
assert abs(rad_shift / rad_formula - 1) < 0.05
kap_shift = build_scale(beta=kappa_slope)[2][-1] - S_meas[-1]
kap_formula = -kappa_slope * rise * (S(T_end) - S(T0))
assert abs(kap_shift / kap_formula - 1) < 0.10

# Noise: random trials on raw readings against the logarithmic law
rng = np.random.default_rng(7)
trials = 20000
noise = rng.normal(0, sigma_read, (3, trials, len(nodes)))
mu_noisy = thomson(*(data[k] + noise[k] for k in range(3)), data[3], dT)
S_noisy = integrate(anchor(), mu_noisy)
sigma_odd = sigma_read / np.sqrt(2)
u_noise = np.sqrt(8 * L0 * step * sigma_odd**2 / (rise * dT**2)
                  * np.log(nodes / T0))
mc_noise = S_noisy.std(axis=0)
i150 = int(round((150 - T0) / step))
for k in (i150, -1):
    assert abs(mc_noise[k] / u_noise[k] - 1) < 0.04
corr_mc = np.corrcoef(S_noisy[:, i150], S_noisy[:, -1])[0, 1]
corr_law = np.sqrt(np.log(150 / T0) / np.log(T_end / T0))
assert abs(corr_mc - corr_law) < 0.03

# Combined uncertainty
u_anchor = u_emf / dT_anchor
u_g = u_gain * np.abs(S(nodes) - S(T0))
u_s = np.abs(scale_shift)
u_total = np.sqrt(u_noise**2 + u_g**2 + u_s**2 + u_anchor**2)
gain_draw = rng.normal(0, u_gain, (trials, 1))
S_all = (integrate(anchor(), mu_noisy / (1 + gain_draw))
         + rng.normal(0, u_anchor, (trials, 1))
         + rng.normal(0, 1, (trials, 1)) * scale_shift)
mc_total = S_all.std(axis=0)[-1]
assert abs(mc_total / u_total[-1] - 1) < 0.03

u = 1 / MICRO
j_end = np.sqrt(8 * rise / (L0 * (T_end - rise / 2)))
area = np.pi * diameter**2 / 4
sig_mu = np.sqrt(8 * L0 * T_end / rise) * sigma_odd / dT
print(f"Lorenz number L0 = {L0:.4e} V^2/K^2")
print(f"model: diffusion slope {slope_diff} uV/K^2, drag {drag_amp} uV/K,"
      f" drag temperature {drag_temp} K")
print(f"anchor {T0} K, end {T_end} K, step {step} K, nodes {len(nodes)}")
print(f"end difference {dT} K, Joule rise {rise} K, anchor {dT_anchor} K")
print(f"wire length {length*1e3:.0f} mm, diameter {diameter*1e3:.1f} mm,"
      f" kappa {kappa} W/(m K), emissivity {emissivity}")
print(f"reading noise {sigma_read*1e3:.2f} mK, gain error {u_gain*100} %")
print(f"scale error at 300 K {scale_amp} K, anchor emf noise {u_emf*u:.3f} uV")
print("At the 300 K node:")
print(f"  current {j_end*kappa*area/length:.3f} A, V {data[3][-1]*1e3:.3f} mV")
print(f"  even part {(data[0][-1]+data[1][-1])/2-data[2][-1]:.4f} K")
print(f"  odd part {(data[0][-1]-data[1][-1])/2*1e3:.3f} mK")
print(f"  mu recovered {mu_meas[-1]*u:.4f}, true {mu(T_end)*u:.4f} uV/K")
print(f"  noise of one mu value {sig_mu*u:.4f} uV/K")
print("T(K)  mu_rec  S_true  S_rec  u_noise  u_total (uV/K)")
for temp in (80, 100, 150, 200, 250, 300):
    k = int(round((temp - T0) / step))
    print(f"{temp:4d} {mu_meas[k]*u:8.4f} {S(nodes[k])*u:8.4f}"
          f" {S_meas[k]*u:8.4f} {u_noise[k]*u:7.4f} {u_total[k]*u:7.4f}")
print("Tests at 100 K:")
print(f"  mu small-signal / (T dS/dT) = {m_small/mu(Tt):.6f}")
print(f"  temperature shift / Joule rise = {shift_ratio:.4f}")
print(f"  span bias {span_bias*u:.5f}, formula {span_formula*u:.5f} uV/K")
print("Biases of S(300 K), uV/K:")
print(f"  anchor span {b_anchor*u:.5f}, trapezoid {b_trap*u:.5f}")
print(f"  Thomson span {b_span*u:.5f}, sum {b_total*u:.5f}")
print(f"  simulated total {b_actual*u:.5f}")
print("Uncertainties of S(300 K), uV/K:")
print(f"  noise: law {u_noise[-1]*u:.5f}, trials {mc_noise[-1]*u:.5f}")
print(f"  gain {u_g[-1]*u:.5f}, anchor {u_anchor*u:.5f}")
print(f"  scale: chain {scale_shift[-1]*u:.5f}, formula {scale_formula*u:.5f}")
print(f"  total: quadrature {u_total[-1]*u:.5f}, trials {mc_total*u:.5f}")
print(f"  gain share of variance {100*(u_g[-1]/u_total[-1])**2:.1f} %")
print(f"  relative total {100*u_total[-1]/abs(S(T_end)):.2f} %")
print(f"gain error equal to noise: {100*u_noise[-1]/abs(S(T_end)-S(T0)):.3f} %")
print(f"correlation S(150),S(300): law {corr_law:.3f}, trials {corr_mc:.3f}")
print("Neglected effects on S(300 K), uV/K:")
print(f"  loss number m^2 at 300 K = {loss_number(T_end):.4f}")
print(f"  radiation: chain {rad_shift*u:.5f}, formula {rad_formula*u:.5f}")
print(f"  kappa slope {kappa_slope:.1e} 1/K: chain {kap_shift*u:.5f},"
      f" formula {kap_formula*u:.5f}")
print("OK")
```

The run ends like this:

```
Traceback (most recent call last):
  File "check.py", line 127, in <module>
    assert abs(shift_ratio - 0.5) < 0.03
           ^^^^^^^^^^^^^^^^^^^^^^^^^^^^^
AssertionError
```

Diagnosis: The assertion failed because the physics was incomplete: Joule heating is stronger on the warmer side of the wire and so steepens the temperature gradient, which raises the extracted Thomson coefficient by the fraction e/(6T), where e is the Joule rise. The extraction formula now divides by 1 + e/(6T), and a new test compares the uncorrected value with this term. Two other formulas are extended on re-derivation, not because a test had failed: the noise law gains the trapezoid end-weight term, and the conductivity-slope formula gains a term from the curved temperature profile without current. The conductivity-slope formula is still incomplete: it omits a further term in the square of the end difference, about -0.0004 uV/K in S(300 K), which is larger than the added term of about +0.00016 uV/K. The added term alone therefore moves the formula from about -0.0052 to -0.00505 uV/K, further from the simulated -0.00543 uV/K but still within the 10 % tolerance. No tolerance is changed and no test is removed, but the noise and conductivity-slope tests now compare with these extended formulas.

Diff:

```diff
@@ -2,6 +2,7 @@
 
 Result under test: S(T) = S(T0) + integral of mu/T dT, mu = T dS/dT,
-with mu = -(V/dT)(odd/even) from midpoint temperatures of a current-carrying
-wire, and the first-order propagation of noise and calibration errors.
+with mu = -(V/dT)(odd/even)/(1 + even/(6T)) from midpoint temperatures of a
+current-carrying wire, and the first-order propagation of noise and
+calibration errors.
 S: Seebeck coefficient (V/K); mu: Thomson coefficient (V/K); V: current times
 low-current resistance; dT: end temperature difference; odd, even: parts of
@@ -89,6 +90,13 @@
 
 
+def thomson_raw(plus, minus, zero, volt, delta):
+    return -(volt / delta) * ((plus - minus) / 2) / ((plus + minus) / 2 - zero)
+
+
 def thomson(plus, minus, zero, volt, delta):
-    return -(volt / delta) * ((plus - minus) / 2) / ((plus + minus) / 2 - zero)
+    """Raw value corrected for the gradient steepened by Joule heat."""
+    even = (plus + minus) / 2 - zero
+    raw = thomson_raw(plus, minus, zero, volt, delta)
+    return raw / (1 + even / (6 * zero))
 
 
@@ -117,9 +125,14 @@
 
 
-# Kelvin relation and the two finite-signal terms, at one temperature
+# Kelvin relation and the three finite-signal terms, at one temperature
 Tt = 100.0
 heat = 1e-3
 m_small = thomson(*run_node(Tt + heat / 2, 1.0, heat), 1.0)
 assert abs(m_small / mu(Tt) - 1) < 3e-4
+heat = 0.05
+m_raw = thomson_raw(*run_node(Tt + heat / 2, 0.2, heat), 0.2)
+steep = (m_raw - mu(Tt) - mu1(Tt) * heat / 2) / mu(Tt)
+steep_formula = heat / (6 * Tt)
+assert abs(steep / steep_formula - 1) < 0.05
 heat = 0.2
 m_heat = thomson(*run_node(Tt + heat / 2, 1.0, heat), 1.0)
@@ -159,5 +172,7 @@
 assert abs(rad_shift / rad_formula - 1) < 0.05
 kap_shift = build_scale(beta=kappa_slope)[2][-1] - S_meas[-1]
-kap_formula = -kappa_slope * rise * (S(T_end) - S(T0))
+kap_formula = (-kappa_slope * rise * (S(T_end) - S(T0))
+               + kappa_slope * dT**2 / 16
+               * quad(lambda v: mu1(v) / v, T0, T_end, epsabs=1e-14)[0])
 assert abs(kap_shift / kap_formula - 1) < 0.10
 
@@ -169,6 +184,7 @@
 S_noisy = integrate(anchor(), mu_noisy)
 sigma_odd = sigma_read / np.sqrt(2)
-u_noise = np.sqrt(8 * L0 * step * sigma_odd**2 / (rise * dT**2)
-                  * np.log(nodes / T0))
+log_sum = np.log(nodes / T0) - step / 4 * (1 / T0 + 1 / nodes)
+log_sum[0] = 0.0  # no Thomson data enter at the anchor itself
+u_noise = np.sqrt(8 * L0 * step * sigma_odd**2 / (rise * dT**2) * log_sum)
 mc_noise = S_noisy.std(axis=0)
 i150 = int(round((150 - T0) / step))
@@ -217,4 +233,5 @@
 print("Tests at 100 K:")
 print(f"  mu small-signal / (T dS/dT) = {m_small/mu(Tt):.6f}")
+print(f"  steepening fraction {steep:.3e}, formula {steep_formula:.3e}")
 print(f"  temperature shift / Joule rise = {shift_ratio:.4f}")
 print(f"  span bias {span_bias*u:.5f}, formula {span_formula*u:.5f} uV/K")
```

Output now:

```
Lorenz number L0 = 2.4430e-08 V^2/K^2
model: diffusion slope 0.025 uV/K^2, drag 13.0 uV/K, drag temperature 55.0 K
anchor 80.0 K, end 300.0 K, step 5.0 K, nodes 45
end difference 10.0 K, Joule rise 1.0 K, anchor 4.0 K
wire length 50 mm, diameter 0.5 mm, kappa 72.0 W/(m K), emissivity 0.1
reading noise 0.10 mK, gain error 0.5 %
scale error at 300 K 0.1 K, anchor emf noise 0.040 uV
At the 300 K node:
  current 0.296 A, V 7.651 mV
  even part 1.0028 K
  odd part 12.944 mK
  mu recovered -9.8700, true -9.8699 uV/K
  noise of one mu value 0.0541 uV/K
T(K)  mu_rec  S_true  S_rec  u_noise  u_total (uV/K)
  80  -3.9452   5.3054   5.3039  0.0000  0.0100
 100  -6.8442   4.0506   4.0575  0.0031  0.0122
 150  -8.0993   0.9320   0.9411  0.0054  0.0247
 200  -8.4740  -1.4453  -1.4366  0.0066  0.0359
 250  -9.0768  -3.3967  -3.3881  0.0074  0.0454
 300  -9.8700  -5.1194  -5.1109  0.0080  0.0538
Tests at 100 K:
  mu small-signal / (T dS/dT) = 0.999992
  steepening fraction 8.262e-05, formula 8.333e-05
  temperature shift / Joule rise = 0.4922
  span bias 0.00963, formula 0.00960 uV/K
Biases of S(300 K), uV/K:
  anchor span -0.00156, trapezoid 0.00497
  Thomson span 0.00498, sum 0.00840
  simulated total 0.00845
Uncertainties of S(300 K), uV/K:
  noise: law 0.00798, trials 0.00798
  gain 0.05212, anchor 0.01000
  scale: chain -0.00435, formula -0.00437
  total: quadrature 0.05385, trials 0.05406
  gain share of variance 93.7 %
  relative total 1.05 %
gain error equal to noise: 0.077 %
correlation S(150),S(300): law 0.690, trials 0.694
Neglected effects on S(300 K), uV/K:
  loss number m^2 at 300 K = 0.1701
  radiation: chain 0.01025, formula 0.01026
  kappa slope -5.0e-04 1/K: chain -0.00543, formula -0.00505
OK
```
